**When lattice relaxation lets two holes share a site**

In the atomic-limit Holstein–Hubbard model, the relaxed on-site interaction is U_eff = U − 2Ep, where U is the repulsion at a fixed lattice and Ep is the relaxation energy of one hole. Two holes on identical sites share one site in the ground state when U < 2Ep. The program builds oscillator matrices from the original Hamiltonian and asserts the energies, displacements, frozen-lattice addition energy and thermal pairing law. It also asserts the change of ground state across the threshold, the weak-hopping shifts, the rule for unequal trap levels and the loss of pairing when holes stiffen the lattice. For Ep = 1 eV, the output gives U_eff = +3.0 eV for a compact trap with U = 5 eV and −0.5 eV for a spread trap with U = 1.5 eV. Stiffening of 10% per hole, with the one-hole relaxation energy held fixed, weakens the latter to −0.17 eV, and about 17% ends pairing. The parameters are rough model values for traps in an amorphous TiO2 film, not a calculation of a particular defect.

## Program and output

```python
"""Atomic-limit Holstein-Hubbard model: phonons change U into U - 2 Ep.

Result under test: two holes on identical sites share one site in the ground
state if U < 2 Ep, and stay on separate sites if U > 2 Ep.
H_site = eps*n + U*n_up*n_dn + hw*b^+b - g*hw*n*(b + b^+),  Ep = g^2*hw
n: holes on the site; eps: bare hole level relative to the valence-band edge
(negative = bound); U: repulsion at fixed lattice; hw: phonon energy;
Ep: relaxation energy of one hole; t: hopping; kappa: stiffening per hole.
Energies are in eV and lengths in nm unless a name says otherwise.
The phonon zero-point energy is left out where it is common to all states.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf

# Rough round parameters for dilute hole traps in an amorphous TiO2 film
Ep, hw, eps = 1.0, 0.06, -0.5
U_cases = {"compact": 5.0, "spread": 1.5}
trap_density = 1.0e20       # cm^-3
hopping = 0.1               # generous value for a dilute trap
eps_optical, eps_static = 6.0, 30.0
level_spread = 0.1
bond_length = 0.2
mode_mass_u = 16.0
kappa_example = 0.1

kB = const.k / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
omega = hw * const.e / const.hbar
mass = mode_mass_u * const.atomic_mass
K = mass * omega**2 / const.e * 1e-18                     # eV/nm^2
x_zero = np.sqrt(const.hbar / (2 * mass * omega)) * 1e9   # nm


def ladder(size):
    """Phonon number matrix and b + b^+ in a truncated number basis."""
    root = np.sqrt(np.arange(1, size))
    return np.diag(np.arange(size, dtype=float)), np.diag(root, 1) + np.diag(root, -1)


def site_matrix(n, U, relax=Ep, kappa=0.0, size=260):
    number, X = ladder(size)
    g = np.sqrt(relax / hw)
    H = hw * number - g * hw * n * X + kappa * n * hw / 4 * (X @ X)
    return H + (eps * n + (U if n == 2 else 0.0)) * np.eye(size)


def two_site(U, relax, phonon, t, holes, size=120):
    """Relative phonon mode kept; the total mode is displaced exactly."""
    number, X = ladder(size)
    if holes == 2:
        diff, local, amp = [2, 0, -2], [U, 0, U], -np.sqrt(2) * t
    else:
        diff, local, amp = [1, -1], [0, 0], -t
    m = len(diff)
    electronic = np.diag(np.array(local, float))
    electronic += amp * (np.eye(m, k=1) + np.eye(m, k=-1))
    g = np.sqrt(relax / phonon)
    H = np.kron(electronic, np.eye(size)) + np.kron(np.eye(m), phonon * number)
    H -= np.kron(np.diag(diff), g * phonon / np.sqrt(2) * X)
    return H - holes**2 * relax / 2 * np.eye(m * size)


# Single-site energies, displacements and vertical addition from matrices
_, X_site = ladder(260)
results = {}
for name, U in U_cases.items():
    matrices = [site_matrix(n, U) for n in range(3)]
    solved = [np.linalg.eigh(H) for H in matrices]
    spectra = [s[0] for s in solved]
    ground = [s[1][:, 0] for s in solved]
    E = [s[0] for s in spectra]
    for n in range(3):
        expected = eps * n + (U if n == 2 else 0) - n**2 * Ep
        assert abs(E[n] - expected) < 1e-8
    U_eff = E[2] + E[0] - 2 * E[1]
    assert abs(U_eff - (U - 2 * Ep)) < 1e-8
    vertical = ground[1] @ matrices[2] @ ground[1] - E[1]
    assert abs(vertical - (eps + U - 2 * Ep)) < 1e-8
    assert abs((vertical - (E[2] - E[1])) - Ep) < 1e-8
    x = [x_zero * (v @ X_site @ v) for v in ground]
    phonons = [v @ ladder(260)[0] @ v for v in ground]
    for n in (1, 2):
        assert abs(x[n] - n * np.sqrt(2 * Ep / K)) < 1e-8
        assert abs(phonons[n] - n**2 * Ep / hw) < 1e-6
    results[name] = dict(U=U, E=E, U_eff=U_eff, vertical=vertical,
                         x=x, phonons=phonons, spectra=spectra)

# Thermal pairing from sums over the computed phonon spectra
half_density = {}
for T in (300.0, 400.0):
    kT = kB * T
    for name, r in results.items():
        Z = [np.exp(-s / kT).sum() for s in r["spectra"]]
        thermal_U = -kT * np.log(Z[2] * Z[0] / Z[1]**2)
        assert abs(thermal_U - (r["U"] - 2 * Ep)) < 1e-7
        if name == "spread":
            fugacity = Z[1] / Z[2]      # makes 2*p2 equal to p1
            weights = np.array([Z[0], 2 * Z[1] * fugacity, Z[2] * fugacity**2])
            p = weights / weights.sum()
            assert abs(2 * p[2] / p[1] - 1) < 1e-10
            filling = p[1] + 2 * p[2]
            formula = 1 / (0.75 + 0.25 * np.exp(-(r["U"] - 2 * Ep) / kT))
            assert abs(filling / formula - 1) < 1e-5
            half_density[T] = filling * trap_density

# Check the relative-mode reduction against a full two-mode calculation
size, test_t = 20, 0.3
number, X = ladder(size)
one = np.eye(size)
electronic = np.diag([1.5, 0.0, 1.5])
electronic -= np.sqrt(2) * test_t * (np.eye(3, k=1) + np.eye(3, k=-1))
full = np.kron(electronic, np.eye(size**2))
full += np.kron(np.eye(3), np.kron(number, one) + np.kron(one, number))
full -= np.kron(np.diag([2, 1, 0]), np.kron(X, one))
full -= np.kron(np.diag([0, 1, 2]), np.kron(one, X))
reduced = two_site(1.5, 1.0, 1.0, test_t, 2, size=50)
assert abs(np.linalg.eigvalsh(full)[0] - np.linalg.eigvalsh(reduced)[0]) < 1e-5

# The ground state changes from shared to separate across U = 2 Ep
double_occupation = {}
for U in (1.9 * Ep, 2.1 * Ep):
    vector = np.linalg.eigh(two_site(U, Ep, hw, 1e-3, 2))[1][:, 0].reshape(3, -1)
    double_occupation[U] = (vector[0]**2).sum() + (vector[2]**2).sum()
assert double_occupation[1.9 * Ep] > 0.99
assert double_occupation[2.1 * Ep] < 0.01

# Hopping shifts; 10% tolerance covers finite phonon energy and higher orders
U_spread = U_cases["spread"]
shift = {}
for holes in (1, 2):
    levels = [np.linalg.eigvalsh(two_site(U_spread, Ep, hw, t, holes))[0]
              for t in (0.0, hopping)]
    shift[holes] = levels[1] - levels[0]
assert abs(shift[1] / (-hopping**2 / (2 * Ep)) - 1) < 0.10
assert abs(shift[2] / (-2 * hopping**2 / (4 * Ep - U_spread)) - 1) < 0.10
hopping_change = shift[2] - 2 * shift[1]

# Quantum oscillator whose stiffness grows by kappa per hole


def stiffened_U(kappa):
    relax = Ep * (1 + kappa)    # keeps the one-hole relaxation energy at Ep
    E = [np.linalg.eigvalsh(site_matrix(n, U_spread, relax, kappa))[0]
         for n in range(3)]
    return E[2] + E[0] - 2 * E[1]


U_stiff = stiffened_U(kappa_example)
U_stiff_formula = U_spread + 2 * Ep - 4 * Ep * (1 + kappa_example) / (1 + 2 * kappa_example)
# The formula omits a zero-point difference far below 1 meV
assert abs(U_stiff - U_stiff_formula) < 1e-3
kappa_limit = (2 * Ep - U_spread) / (2 * U_spread)
assert stiffened_U(0.9 * kappa_limit) < 0 < stiffened_U(1.1 * kappa_limit)

# Gaussian charge with standard deviation sigma along each axis
sigma = coulomb / (eps_optical * np.sqrt(np.pi) * U_spread)


def repulsion_integrand(r):
    density = np.exp(-r**2 / (2 * sigma**2)) / (2 * np.pi * sigma**2)**1.5
    return 4 * np.pi * r * density * coulomb / eps_optical * erf(r / (np.sqrt(2) * sigma))


U_quad = quad(repulsion_integrand, 0, 12 * sigma)[0]
assert abs(U_quad - U_spread) < 1e-6
rms_radius = np.sqrt(3) * sigma

# Unequal trap levels: enumerate every placement of two holes
rng = np.random.default_rng(4)
outcomes = set()
for trial in range(200):
    levels = np.sort(rng.normal(0, level_spread, 5))
    for interaction in (-0.5, 0.05, 3.0):
        choices = [(levels[i] + levels[j] + (interaction if i == j else 0), i, j)
                   for i in range(5) for j in range(i, 5)]
        _, i, j = min(choices)
        paired = i == j
        assert paired == (interaction < levels[1] - levels[0])
        assert i == 0
        outcomes.add((interaction, paired))
assert (0.05, True) in outcomes and (0.05, False) in outcomes
assert (3.0, True) not in outcomes

spacing = (trap_density * 1e-21)**(-1 / 3)
residual_repulsion = coulomb / (eps_static * spacing)

print(f"One-hole relaxation energy Ep: {Ep:.2f} eV")
print(f"Phonon energy: {hw:.3f} eV")
print(f"Coupling g^2 = Ep/hw: {Ep / hw:.2f}")
print(f"Bare trap level from band edge: {eps:.2f} eV")
print(f"Pairing threshold for U: {2 * Ep:.2f} eV")
for name, r in results.items():
    print(f"{name} trap, U: {r['U']:.2f} eV")
    print(f"{name} trap, U_eff: {r['U_eff']:.3f} eV")
    print(f"{name} trap, relaxed one-hole energy: {r['E'][1]:.3f} eV")
    print(f"{name} trap, relaxed two-hole energy: {r['E'][2]:.3f} eV")
    print(f"{name} trap, two separate holes: {2 * r['E'][1]:.3f} eV")
    print(f"{name} trap, second hole, frozen lattice: {r['vertical']:.3f} eV")
    print(f"{name} trap, second hole, relaxed: {r['E'][2] - r['E'][1]:.3f} eV")
r = results["spread"]
print(f"Mode mass: {mode_mass_u:.1f} u")
print(f"Mode stiffness: {K:.1f} eV/nm^2")
for n in (1, 2):
    print(f"Displacement, {n} hole(s): {r['x'][n]:.4f} nm")
    print(f"Mean phonon number, {n} hole(s): {r['phonons'][n]:.2f}")
print(f"Reference bond length: {bond_length:.2f} nm")
print(f"Two-hole displacement / bond length: {r['x'][2] / bond_length:.3f}")
print(f"Optical dielectric constant: {eps_optical:.1f}")
print(f"Spread-trap rms charge radius: {rms_radius:.3f} nm")
for U, value in double_occupation.items():
    print(f"Shared-site probability at U = {U:.2f} eV: {value:.5f}")
print(f"Trap density: {trap_density:.2e} cm^-3")
for T, value in half_density.items():
    print(f"kT at {T:.0f} K: {kB * T:.5f} eV")
    print(f"Hole density, half paired, identical trap levels, {T:.0f} K: {value:.3e} cm^-3")
print(f"Hopping used for estimate: {hopping:.2f} eV")
print(f"One-polaron hopping shift: {shift[1]:.5f} eV")
print(f"Pair hopping shift: {shift[2]:.5f} eV")
print(f"Change of U_eff per neighbour: {hopping_change:.5f} eV")
print(f"Trap spacing (cube root of volume per trap): {spacing:.3f} nm")
print(f"Static dielectric constant: {eps_static:.1f}")
print(f"Repulsion at trap spacing: {residual_repulsion:.4f} eV")
print(f"Trap-level standard deviation: {level_spread:.2f} eV")
print(f"Example stiffening per hole: {100 * kappa_example:.1f} %")
print(f"U_eff with this stiffening: {U_stiff:.4f} eV")
print(f"Stiffening per hole that ends pairing: {100 * kappa_limit:.2f} %")
print("PASS")
```

Printed output:

```
One-hole relaxation energy Ep: 1.00 eV
Phonon energy: 0.060 eV
Coupling g^2 = Ep/hw: 16.67
Bare trap level from band edge: -0.50 eV
Pairing threshold for U: 2.00 eV
compact trap, U: 5.00 eV
compact trap, U_eff: 3.000 eV
compact trap, relaxed one-hole energy: -1.500 eV
compact trap, relaxed two-hole energy: -0.000 eV
compact trap, two separate holes: -3.000 eV
compact trap, second hole, frozen lattice: 2.500 eV
compact trap, second hole, relaxed: 1.500 eV
spread trap, U: 1.50 eV
spread trap, U_eff: -0.500 eV
spread trap, relaxed one-hole energy: -1.500 eV
spread trap, relaxed two-hole energy: -3.500 eV
spread trap, two separate holes: -3.000 eV
spread trap, second hole, frozen lattice: -1.000 eV
spread trap, second hole, relaxed: -2.000 eV
Mode mass: 16.0 u
Mode stiffness: 1377.9 eV/nm^2
Displacement, 1 hole(s): 0.0381 nm
Mean phonon number, 1 hole(s): 16.67
Displacement, 2 hole(s): 0.0762 nm
Mean phonon number, 2 hole(s): 66.67
Reference bond length: 0.20 nm
Two-hole displacement / bond length: 0.381
Optical dielectric constant: 6.0
Spread-trap rms charge radius: 0.156 nm
Shared-site probability at U = 1.90 eV: 1.00000
Shared-site probability at U = 2.10 eV: 0.00000
Trap density: 1.00e+20 cm^-3
kT at 300 K: 0.02585 eV
Hole density, half paired, identical trap levels, 300 K: 1.594e+12 cm^-3
kT at 400 K: 0.03447 eV
Hole density, half paired, identical trap levels, 400 K: 2.006e+14 cm^-3
Hopping used for estimate: 0.10 eV
One-polaron hopping shift: -0.00516 eV
Pair hopping shift: -0.00816 eV
Change of U_eff per neighbour: 0.00216 eV
Trap spacing (cube root of volume per trap): 2.154 nm
Static dielectric constant: 30.0
Repulsion at trap spacing: 0.0223 eV
Trap-level standard deviation: 0.10 eV
Example stiffening per hole: 10.0 %
U_eff with this stiffening: -0.1667 eV
Stiffening per hole that ends pairing: 16.67 %
PASS
```
